# The Most Informative Langmuir Coverage for a Sticking Probability

## A one per cent change in sticking

Let a gas react with a surface of identical sites. Suppose enough reactive impacts have arrived to give $x$ per site on average, counting those that fall on sites already filled. If impacts fall at random, a fraction $e^{-x}$ of the sites is still vacant.

Now let the sticking probability be larger by one per cent. This adds $0.01x$ reactive impacts per site, of which a fraction $e^{-x}$ finds a vacancy. To first order, the coverage therefore rises by $0.01\,xe^{-x}$. The rise is 0.0009 at $x=0.1$, 0.0037 at $x=1$ and 0.0015 at $x=3$. At small dose there are few extra impacts; at large dose they are wasted on full sites. If the instrument reads every coverage with the same uncertainty, the middle dose of these three distinguishes the two sticking probabilities best.

The theorem below finds the best dose among all doses. It concerns one reading, noise that does not depend on coverage, and a relative change of the sticking probability. A later section shows what changes when the noise depends on coverage, or when surfaces with different sticking probabilities are compared at one dose.

## Assumptions and the coverage law

The following assumptions define the model.

1. Sites are identical and independent. Each holds one molecule, and adsorption is irreversible.
2. A molecule striking the surface sticks with probability $s(1-\theta)$, where $\theta$ is the fraction of sites filled. Thus $s$ is the sticking probability of the bare surface.
3. The site density $N$ and the impinging dose per area $F$ are known. The surface starts empty.
4. One reading $y=\theta+\varepsilon$ is taken. The noise $\varepsilon$ has zero mean and a known, smooth, positive density $f(\varepsilon)$ that does not depend on $\theta$.

A reading may fall slightly below zero or above one, as it can when an instrument signal is divided by its saturation value.

**Lemma 1.** The coverage depends on the pulse only through its total dose:

$$\theta=1-e^{-x},\qquad x=\frac{sF}{N}.\tag{1}$$

*Proof.* Let $J(t)$ be the impinging flux, so $F=\int J\,dt$. In a time $dt$, $sJ(1-\theta)\,dt$ molecules stick per area. They fill $N\,d\theta$ sites, so

$$\frac{d\theta}{1-\theta}=\frac{sJ(t)}{N}\,dt .$$

Integrating from an empty surface gives $-\ln(1-\theta)=sF/N$, which is (1). $\square$

For an ideal gas of pressure $P$, temperature $T$ and molecular mass $m$, the flux follows from the Maxwell distribution of the velocity component $v$ towards the surface. The number density is $P/kT$, where $k$ is Boltzmann's constant. Hence

$$J=\frac{P}{kT}\sqrt{\frac{m}{2\pi kT}}\int_0^\infty v\,e^{-mv^2/2kT}dv
=\frac{P}{kT}\sqrt{\frac{m}{2\pi kT}}\,\frac{kT}{m}
=\frac{P}{\sqrt{2\pi mkT}}.\tag{2}$$

## Information in one reading

Write $\lambda=\ln s$. A small change in $\lambda$ is a relative change in $s$. If $p(y|\lambda)$ is the probability density of the reading, its Fisher information is

$$I(\lambda)=\left\langle\left(\frac{\partial\ln p}{\partial\lambda}\right)^2\right\rangle .$$

The derivative inside is called the score. It has zero mean, because $\int p\,dy=1$ for every $\lambda$. If an estimator $A(y)$ has mean $\lambda$, differentiating $\int A\,p\,dy=\lambda$ shows that its covariance with the score is 1. The Cauchy–Schwarz inequality then gives $\operatorname{Var}A\ge1/I$. Large information thus permits a small variance.

**Lemma 2.** Under assumption 4,

$$I=C\left(\frac{\partial\theta}{\partial\lambda}\right)^2,\qquad
C=\int\frac{[f'(\varepsilon)]^2}{f(\varepsilon)}\,d\varepsilon,\tag{3}$$

provided that $C$ is finite.

*Proof.* Here $p(y|\lambda)=f(y-\theta)$. By the chain rule, the score is $-(\partial\theta/\partial\lambda)f'(\varepsilon)/f(\varepsilon)$. Its square, averaged with weight $f$, is (3). $\square$

For Gaussian noise of standard deviation $\sigma$, $f'/f=-\varepsilon/\sigma^2$, so $C=\sigma^2/\sigma^4=1/\sigma^2$. Logistic noise of scale $b$ has heavier tails. Its cumulative probability is $(1+u)/2$ with $u=\tanh(\varepsilon/2b)$, and $f'/f=-u/b$. Since $f\,d\varepsilon=du/2$,

$$C=\frac1{b^2}\int_{-1}^{1}u^2\,\frac{du}{2}=\frac1{3b^2}.$$

The shape of the noise sets the constant $C$. It does not affect which dose is best.

## The theorem

**Theorem.** Under assumptions 1–4, with finite $C$ and for fixed $s$, the information about $\ln s$, taken as a function of dose, has a single maximum at

$$x=1,\qquad F=\frac Ns,\qquad \theta=1-\frac1e\approx0.632 .$$

Its value there is $C/e^2$. For Gaussian noise this is $1/(e\sigma)^2$.

*Proof.* At fixed dose $x$ is proportional to $s=e^\lambda$, so $\partial x/\partial\lambda=x$. From (1),

$$\frac{\partial\theta}{\partial\lambda}=\frac{d\theta}{dx}\frac{\partial x}{\partial\lambda}=xe^{-x}=-(1-\theta)\ln(1-\theta).\tag{4}$$

Lemma 2 gives $I=Cx^2e^{-2x}$, whence

$$\frac{d\ln I}{dx}=\frac2x-2 .$$

This is positive for $x<1$ and negative for $x>1$. The information therefore rises up to $x=1$ and falls beyond it. Substituting $x=1$ gives the stated values. $\square$

At the best dose the average number of reactive impacts per site is one. The best coverage is nevertheless below one, because some impacts fall on sites already filled.

The optimum is local in $s$: the dose $N/s$ contains the quantity to be measured. In practice a trial value sets the dose, so the cost of a poor trial value matters.

**Corollary (cost of a wrong dose).** Relative to the maximum, the information is $x^2e^{2-2x}$. For Gaussian noise the local standard error is

$$I^{-1/2}=\frac{\sigma e^x}{x},\tag{5}$$

which is $e^{x-1}/x$ times its minimum $e\sigma$. For any factor $q>1$, an overdose by $q$ costs more than an underdose by $q$.

*Proof.* The first two statements follow from $I=Cx^2e^{-2x}$. For the third, the logarithms of the error ratios at $x=q$ and $x=1/q$ are $q-1-\ln q$ and $1/q-1+\ln q$. Their difference is

$$D(q)=q-\frac1q-2\ln q,\qquad D'(q)=1+\frac1{q^2}-\frac2q=\left(1-\frac1q\right)^2 .$$

Since $D(1)=0$ and $D'>0$ for $q>1$, $D$ is positive there. $\square$

The maximum is broad. Solving $x^2e^{2-2x}=1/2$ numerically gives $x=0.381$ and $x=2.078$; between these doses at least half of the greatest information is kept.

## The estimate obtained from a reading

For $0<y<1$, inverting (1) gives the estimator

$$\ln\hat s=\ln\frac NF+\ln L(y),\qquad L(y)=-\ln(1-y).\tag{6}$$

**Proposition 1.** For small noise of standard deviation $\sigma$, the leading error of $\ln\hat s$ has standard deviation $\sigma e^x/x$, and its leading bias is

$$\frac{\sigma^2(x-1)}{2x^2e^{-2x}}.\tag{7}$$

*Proof.* Put $h=(1-y)L$. Since $L'=1/(1-y)$, the first derivative of (6) is $L'/L=1/h$. Also $h'=-L+1$, so the second derivative is $-h'/h^2=(L-1)/h^2$. At $y=\theta$ we have $L=x$ and $h=xe^{-x}$. The Taylor expansion is therefore

$$\ln\hat s-\ln s=\frac{\varepsilon}{xe^{-x}}+\frac{x-1}{2x^2e^{-2x}}\,\varepsilon^2+\cdots .$$

The first term gives the standard deviation. The mean of the second, with $\langle\varepsilon^2\rangle=\sigma^2$, gives (7). $\square$

The leading bias vanishes at the dose of greatest information. The reason is geometrical. At fixed $s$, let $u=\ln x$, which differs from the logarithm of the dose by a constant. Then $d\theta/du=xe^{-x}$ and $d^2\theta/du^2=x(1-x)e^{-x}$. The steepest point of the coverage curve on a logarithmic dose axis is its inflection point, and there the inverse curve has no curvature either.

Readings outside $(0,1)$ give no finite estimate. The expansion requires them to be rare, which fails close to saturation and also at very small dose, where the coverage is comparable with the noise.

**Remark (uncertain dose).** Let the true dose be $Fe^\eta$ while $F$ is used in (6), and let $\eta$ have zero mean and standard deviation $\delta$, independent of $\varepsilon$. A small $\eta$ shifts $\ln\hat s$ by $\eta$, since only the product $sF$ enters (1). To leading order,

$$\operatorname{Var}(\ln\hat s)=\frac{\sigma^2e^{2x}}{x^2}+\delta^2.\tag{8}$$

If $\delta$ is the same at all doses, the minimum stays at $x=1$. The error there no longer tends to zero with $\sigma$: a better coverage reading cannot repair a poorly known dose.

## Choosing a dose before $s$ is known

Suppose that several values of $s$ are plausible, with known prior probabilities. One reasonable criterion is the mean of $\ln I$, since $-\frac12\ln I$ is the logarithm of the local standard error in the Gaussian case.

**Proposition 2.** The dose that maximizes $\langle\ln I\rangle$ is $F=N/\langle s\rangle$.

*Proof.* From $I=Cx^2e^{-2x}$ and $x=sF/N$,

$$\langle\ln I\rangle=\ln C+2\ln\frac FN+2\langle\ln s\rangle-\frac{2F\langle s\rangle}{N}.$$

The derivative with respect to $F$ is $2/F-2\langle s\rangle/N$. It changes from positive to negative at $F=N/\langle s\rangle$. $\square$

If $s$ is equally likely to be one third, one or three times a trial value, its mean is $13/9$ of that value. The dose should then be $9/13=0.692$ of the dose planned for the trial value alone. The reduction guards against saturation, where information is lost exponentially. Another criterion can give another dose.

## Where the theorem ceases to hold

**Counting individual sites.** Suppose $M$ sites are inspected without error, each independently filled with probability $\theta$. For $K$ filled sites, the part of the log-likelihood that depends on $\theta$ is $K\ln\theta+(M-K)\ln(1-\theta)$. Its derivative with respect to $\theta$ is $(K-M\theta)/[\theta(1-\theta)]$. The variance of $K$ is $M\theta(1-\theta)$, so

$$I=\frac{M(xe^{-x})^2}{\theta(1-\theta)}=\frac{Mx^2}{e^x-1},\qquad
\frac{d\ln I}{dx}=\frac2x-\frac1{1-e^{-x}} .$$

The maximum obeys $x=2(1-e^{-x})$. Its positive root is unique because $x/(1-e^{-x})$ increases from 1 without bound. Numerically $x=1.594$ and $\theta=0.797$. The best coverage is higher than 0.632 because the counting noise, which is greatest at half coverage, shrinks as the surface fills further.

**Noise proportional to coverage.** Let the noise be Gaussian with standard deviation $c\theta$, and put $z=(y-\theta)/(c\theta)$. Then $\ln p=-\ln\theta-z^2/2$ plus a constant, and $\partial z/\partial\ln\theta=-(1+cz)/c$. The score with respect to $\ln\theta$ is $z/c+z^2-1$. Using $\langle z^2\rangle=1$, $\langle z^4\rangle=3$ and vanishing odd moments, its mean square is $1/c^2+2$. Therefore

$$I=\left(\frac1{c^2}+2\right)\left(\frac{x}{e^x-1}\right)^2 .$$

Since $(e^x-1)/x=1+x/2+x^2/6+\cdots$ increases, $I$ falls steadily with dose. It is 2.67 times larger at $x=0.1$ than at $x=1$. The limit of vanishing dose is an artefact of noise that vanishes with the signal; a constant noise floor removes it.

**Another parameter or another comparison.** Information about $s$ itself is $I_s=I/s^2$. If $s$ is fixed and the dose is varied, the factor $1/s^2$ is constant and the optimum remains $x=1$. If instead the dose is fixed and surfaces with different $s$ are compared, $I_s=C(F/N)^2e^{-2x}$. This falls steadily with $x$ and is $e^{1.8}=6.05$ times larger at $x=0.1$ than at $x=1$. In that comparison it is the logarithm, that is, relative precision, that puts the maximum at $x=1$.

## Example: the indium half-cycle of In₂O₃ deposition

Consider trimethylindium, of molar mass 159.92 g/mol, at 473 K and a partial pressure of 1 mTorr. The trial sticking probability is $10^{-3}$ and the coverage noise is Gaussian with $\sigma=0.02$; both are assumed. The site density follows from a saturated growth per cycle $g=0.04$ nm and a film density $\rho=7.2$ g/cm³, both rough typical values. Each formula unit of In₂O₃, of molar mass $M_{\rm ox}=277.63$ g/mol, contains two indium atoms. With Avogadro's constant $N_A$,

$$N=\frac{2\rho gN_A}{M_{\rm ox}}
=\frac{2(7.2)(0.04\times10^{-7})N_A}{277.63}
=1.25\times10^{14}\ \text{cm}^{-2}.$$

Equation (2) gives $J=1.277\times10^{17}$ cm⁻² s⁻¹. The filling rate of the bare surface is

$$r=\frac{sJ}{N}=\frac{10^{-3}(1.277\times10^{17})}{1.249\times10^{14}}=1.022\ \text{s}^{-1}.$$

The best pulse lasts $1/r=0.978$ s. The exposure is 0.978 mTorr s, or 978 langmuir. Given the rough inputs, this means a pulse of about one second.

At fixed pressure, temperature and $s$, other pulse times give the following local errors from (5).

| $x$ | Time (s) | $\theta$ | Error of $\ln s$ |
|---|---|---|---|
| 0.1 | 0.098 | 0.095 | 0.221 |
| 0.5 | 0.489 | 0.393 | 0.066 |
| 1 | 0.978 | 0.632 | 0.054 |
| 2 | 1.956 | 0.865 | 0.074 |
| 3 | 2.935 | 0.950 | 0.134 |

A coverage noise of 0.02 becomes an error of about 5.4% in $s$ at best. Halving the pulse raises it to 6.6%, doubling the pulse to 7.4%. At $x=3$ full coverage lies only 2.5 noise widths above the mean reading, so some readings yield no estimate and the local error is merely indicative. At $x=1$ the distance is 18 widths. The bias (7) is $-0.0011$ at $x=0.5$, zero at $x=1$ and $+0.0027$ at $x=2$, small beside the random error in each case. An independent dose error of 5% would raise the total error at $x=1$ to $\sqrt{0.0544^2+0.05^2}=0.074$.

Suppose the pulse planned for $x=1$ gives the reading 0.70. Then $-\ln(1-0.70)=1.204$, and (6) gives $\hat s=1.204\times10^{-3}$. The local error, now evaluated at $x=1.204$, is 0.055. The result is $s=(1.20\pm0.07)\times10^{-3}$, where the uncertainty contains the coverage noise alone.

## Systematic errors in the same example

The following shifts are errors of $\ln\hat s$ for the 0.978 s pulse and the trial value of $s$. Unless stated otherwise, the coverage is read at the end of the pulse. The strengths of the disturbances are rough assumptions.

**Calibration and temperature.** A true pressure 5% above the gauge reading gives $+0.049$. The effect of an error in $N$ depends on what is measured. If coverage is found by dividing an absolute uptake $N\theta$ by an assumed $N$, keeping the uptake fixed requires

$$0=\theta\,d\ln N+xe^{-x}(d\ln s-d\ln N).$$

At $x=1$ this gives $d\ln s/d\ln N=1-(e-1)=2-e$. A true $N$ that is 5% above the assumed value then gives $+0.035$. If coverage is measured directly as a fraction of saturation, $\hat s\propto N$ instead, and the sign is reversed. A surface and gas 5 K hotter than assumed, with an adsorption barrier of 0.10 eV, give $+0.020$ relative to $s$ at the assumed temperature: the rise in $s$ exceeds the fall of $J$ as $T^{-1/2}$.

**Desorption and parasitic uptake.** With a desorption rate $d=0.01$ s⁻¹, $d\theta/dt=r(1-\theta)-d\,\theta$. To first order in $d$, the change $\theta_1$ of the coverage obeys $\theta_1'(x)+\theta_1=-(d/r)(1-e^{-x})$, where the prime denotes the derivative with respect to $x=rt$. Multiplying by $e^x$ and integrating from $\theta_1(0)=0$ gives

$$\theta_1=-\frac dr\,G(x),\qquad G=1-e^{-x}-xe^{-x},\qquad x=rt .$$

The shift in $\ln\hat s$ at $x=1$ is $e\,\theta_1=-(e-2)d/r=-0.007$. Desorption continues after the pulse, however: if the reading follows a purge of 5 s, the shift is $-0.091$. The best time remains $1/r=0.978$ s, and not only to first order. The full rate equation gives $d\theta/dt=re^{-(r+d)t}$. Since $r$ is proportional to $s$, the derivative of this with respect to $\ln s$ is $r(1-rt)e^{-(r+d)t}$. This is the rate at which the sensitivity $\partial\theta/\partial\ln s$ grows, and it changes from positive to negative at $t=1/r$ for every $d$. A parasitic uptake of 0.01 per second, independent of $s$, adds to the reading but not to the sensitivity. It gives $+0.027$ and leaves the best time unchanged.

**Gas depletion.** Let the precursor diffuse through a layer of thickness $\ell=10$ mm with diffusion coefficient $D=100$ cm²/s, and let $\bar v$ be its mean thermal speed. This value of $D$ presumes a carrier gas, roughly 1 Torr of nitrogen. In pure precursor at 1 mTorr the mean free path, about 3 cm, exceeds $\ell$ and the diffusion picture does not apply. Balancing diffusion with uptake reduces the density at the surface by the factor $1/[1+\beta(1-\theta)]$, where $\beta=s\bar v\ell/4D=0.063$. The rate equation becomes

$$\left(\frac1{1-\theta}+\beta\right)d\theta=r\,dt,\qquad -\ln(1-\theta)+\beta\theta=rt .$$

The steady balance is justified here because $\ell^2/D=0.01$ s is short beside the pulse. At the end of the pulse the shift is $-0.039$ if the layer already held precursor when the pulse began. Filling an empty layer delays the uptake by about $\ell^2/2D=0.005$ s and lowers this shift by a further 0.005. If the precursor density at the outer edge of the layer drops to zero at the end of the pulse, the gas left inside mostly escapes outward, and the part that still reacts raises the final shift by about the same amount. A layer that is not swept in this way adds far more, since it holds $P\ell/kT\approx0.16N$ molecules per area. With the steady balance, numerical maximization of the sensitivity moves the best time to 1.04 s and the best coverage to 0.640.

**Unequal sites.** Let half the sites have sticking probability $0.5s$ and half $1.5s$. At $x=1$ the coverage is $1-\frac12(e^{-0.5}+e^{-1.5})=0.585$ instead of 0.632, and the shift is $-0.128$. The sign is general for a spread about a fixed mean: the exponential is convex, so the spread leaves more sites vacant. The best time, again found numerically, becomes 0.947 s, at a coverage of 0.575.

**Relation to a real process.** In a real half-cycle the precursor reacts with surface hydroxyl groups, may consume more than one of them, and leaves methyl groups that can block neighbours. The assumption of identical, independent sites is therefore doubtful. In the two-site case its failure makes the inferred $s$ about 12% too low, more than twice the random error. The sticking probability used here is a trial number, not a property established for this precursor. At ten times the pressure the best pulse would last about 0.1 s, and the dose delivered while the pressure rises and decays would have to be included in $F$. Aiming for 63% coverage is thus a rule for limiting random error when the noise is constant and the Langmuir law holds. It gives no protection against a wrong adsorption law, which a single reading cannot reveal.

Numbers in the example were calculated in double precision.
